# Potential of an External Point Charge Inside a Uniaxial Dielectric Half-Space

## A depth that does not match the height

Ten elementary charges held 10 nm above the (001) face of a rutile TiO$_2$ crystal raise the potential at the surface point below them to 23.10 mV, in the electrostatic model used here. In an isotropic dielectric this potential would halve at a depth of 10 nm, equal to the height of the charge. In the rutile model it halves at 13.74 nm. The factor 1.374 is the square root of a ratio of permittivities, and the surface value is set by the square root of their product.

## Model and conventions

Let $z$ be depth, so the dielectric fills $z>0$, and let $\rho$ be the distance from the vertical line through the charge. The charge $q$ sits at $z=-d$ in an isotropic medium of relative permittivity $\epsilon_e$. The optic axis is normal to the surface. The relative permittivities are $\epsilon_{33}$ along $z$ and $\epsilon_{11}$ in the plane, both positive. SI units are used.

The response is linear, local and static. The crystal is homogeneous and much thicker than the field's reach, and neither its volume nor its surface carries free charge. A spontaneous polarization, if present, stays fixed; its own potential is added separately. Coupling between field and strain is left out. This is justified in linear order for centrosymmetric rutile, but it is an approximation for any polar crystal, since polar crystals are piezoelectric.

With $\mathbf E=-\nabla\phi$, the displacement inside has components $D_\perp=\epsilon_0\epsilon_{11}E_\perp$ and $D_z=\epsilon_0\epsilon_{33}E_z$. Gauss's law $\nabla\cdot\mathbf D=0$ becomes

$$\epsilon_{11}\nabla_\perp^2\phi+\epsilon_{33}\,\partial_z^2\phi=0. \tag{1}$$

Define

$$\gamma=\sqrt{\epsilon_{33}/\epsilon_{11}},\qquad \kappa=\sqrt{\epsilon_{11}\epsilon_{33}}. \tag{2}$$

Two identities follow and are used repeatedly: $\epsilon_{33}/\gamma=\kappa$ and $\epsilon_{11}\gamma=\kappa$.

## Why depth is rescaled

Put $\zeta=z/\gamma$. Then $\partial_z=\gamma^{-1}\partial_\zeta$, and since $\epsilon_{33}/\gamma^2=\epsilon_{11}$, equation (1) becomes

$$\epsilon_{11}\left(\nabla_\perp^2+\partial_\zeta^2\right)\phi=0,$$

which is Laplace's equation in $(\rho,\zeta)$. The surface stays at $\zeta=0$. Continuity of $D_z$ there requires

$$\epsilon_e\,\partial_z\phi_{\rm out}=\epsilon_{33}\,\partial_z\phi_{\rm in}
=\frac{\epsilon_{33}}{\gamma}\,\partial_\zeta\phi_{\rm in}=\kappa\,\partial_\zeta\phi_{\rm in}. \tag{3}$$

In the rescaled depth, the problem is therefore that of an isotropic dielectric of permittivity $\kappa$. The outer medium is not rescaled, so $d$ keeps its value.

## Expansion of the source

The isotropic problem is solved with modes $J_0(k\rho)$, where

$$J_0(k\rho)=\frac1{2\pi}\int_0^{2\pi}e^{ik\rho\cos\theta}\,d\theta .$$

This is an average of plane waves of wavenumber $k$ over all directions in the plane, so $\nabla_\perp^2J_0(k\rho)=-k^2J_0(k\rho)$.

The sum needed is $I=\int_0^\infty J_0(k\rho)e^{-kc}\,dk$ with $c>0$. The exponential makes the double integral absolutely convergent, so the $k$ integral may be done first:

$$I=\frac1{2\pi}\int_0^{2\pi}\frac{d\theta}{c-i\rho\cos\theta}
=\frac1{2\pi}\int_0^{2\pi}\frac{c\,d\theta}{c^2+\rho^2\cos^2\theta}.$$

The imaginary part has dropped out because it changes sign under $\theta\to\theta+\pi$. The remaining integral is four times that over $0<\theta<\pi/2$. With $t=\tan\theta$, $d\theta=dt/(1+t^2)$ and $\cos^2\theta=1/(1+t^2)$,

$$I=\frac{2c}{\pi}\int_0^\infty\frac{dt}{c^2+\rho^2+c^2t^2}
=\frac{2c}{\pi}\,\frac{\pi}{2c\sqrt{c^2+\rho^2}}=\frac1{\sqrt{\rho^2+c^2}}. \tag{4}$$

With $c=|z+d|$, the potential of the charge in an unbounded outer medium is

$$\phi_{\rm src}=\frac{q}{4\pi\epsilon_0\epsilon_e}\int_0^\infty J_0(k\rho)\,e^{-k|z+d|}\,dk .$$

## Matching at the surface

Inside, a mode $J_0(k\rho)e^{-sz}$ satisfies (1) if $-\epsilon_{11}k^2+\epsilon_{33}s^2=0$, so $s=k/\gamma$. The growing solution is excluded in a thick crystal. With the common factor $q\,e^{-kd}J_0(k\rho)/(4\pi\epsilon_0\epsilon_e)$ removed, the mode amplitudes are

$$-d<z<0:\ e^{-kz}+R\,e^{kz},\qquad z>0:\ T\,e^{-kz/\gamma}.$$

The $R$ term decays away from the surface, towards negative $z$. Continuity of $\phi$ gives $1+R=T$. Continuity of $D_z$ gives

$$\epsilon_e k(1-R)=\epsilon_{33}\frac{k}{\gamma}T=\kappa kT .$$

Substituting $R=T-1$ gives $\epsilon_e(2-T)=\kappa T$, hence

$$T=\frac{2\epsilon_e}{\epsilon_e+\kappa},\qquad R=-\frac{\kappa-\epsilon_e}{\kappa+\epsilon_e}. \tag{5}$$

Neither depends on $k$, so (4) sums the modes. Inside, $c=d+z/\gamma$, and the factor $\epsilon_e$ cancels:

$$\boxed{\phi_{\rm in}(\rho,z)=\frac{q}{2\pi\epsilon_0(\epsilon_e+\kappa)}\,
\frac{1}{\sqrt{\rho^2+(d+z/\gamma)^2}}} \tag{6}$$

Outside,

$$\phi_{\rm out}=\frac{q}{4\pi\epsilon_0\epsilon_e}\left[\frac1{\sqrt{\rho^2+(z+d)^2}}
-\frac{\kappa-\epsilon_e}{\kappa+\epsilon_e}\,\frac1{\sqrt{\rho^2+(z-d)^2}}\right]. \tag{7}$$

This is the only decaying solution. The difference $v$ of two solutions has no source. Multiplying its Gauss law by $v$ and integrating by parts over all space gives $\int(\epsilon_\perp|\nabla_\perp v|^2+\epsilon_z|\partial_zv|^2)\,dV=0$, where $\epsilon_\perp,\epsilon_z$ are the local permittivities. Both are positive, so $v$ is constant, and decay makes it zero.

## In what sense $\kappa$ is the effective permittivity

Equation (7) contains $\kappa$ but not $\gamma$. A static measurement outside this ideal half-space thus yields the product $\epsilon_{11}\epsilon_{33}$ and cannot separate its factors. Inside, $\kappa$ appears in the sum $\epsilon_e+\kappa$, because the field is shared between two media.

It stands alone for a charge $Q$ in an unbounded uniaxial crystal. Let $Z$ be the axial distance from $Q$ and $\zeta=Z/\gamma$. Since $\delta(Z)=\delta(\zeta)/\gamma$, Gauss's law becomes

$$\epsilon_{11}\left(\nabla_\perp^2+\partial_\zeta^2\right)\phi=-\frac{Q}{\epsilon_0\gamma}\,\delta^2(\boldsymbol\rho)\,\delta(\zeta),$$

and, with $\epsilon_{11}\gamma=\kappa$,

$$\phi=\frac{Q}{4\pi\epsilon_0\kappa\sqrt{\rho^2+Z^2/\gamma^2}} .$$

Setting $Z=z+\gamma d$ and comparing with (6) gives $Q=2\kappa q/(\epsilon_e+\kappa)$. Seen from inside, the source is a charge $Q$ at height $\gamma d$ in a crystal that fills all space.

## Fields and limits

Differentiating (6) gives the axial field

$$E_z=\frac{q}{2\pi\epsilon_0(\epsilon_e+\kappa)\gamma}\,
\frac{d+z/\gamma}{[\rho^2+(d+z/\gamma)^2]^{3/2}},\qquad
E_z(0,0^+)=\frac{\phi_{\rm in}(0,0)}{\gamma d}. \tag{8}$$

The extra $1/\gamma$ comes from the chain rule and must be kept when a code differentiates with respect to scaled depth.

On the axis, $\phi_{\rm in}(0,z)/\phi_{\rm in}(0,0)=1/[1+z/(\gamma d)]$, so the potential halves at $z=\gamma d$. Along the surface it halves where $\rho^2+d^2=4d^2$, at $\rho=\sqrt3\,d$, whatever the anisotropy.

- **Isotropic crystal.** For $\epsilon_{11}=\epsilon_{33}=\epsilon$, $\gamma=1$ and $\kappa=\epsilon$, and the ordinary image solution returns.
- **Matched media.** For $\epsilon_e=\kappa$, $R=0$ and $T=1$. The image vanishes even if $\epsilon_{33}\ne\epsilon_e$, but depth inside is still rescaled.
- **Great depth.** For $z\gg\gamma d$ on the axis, $\phi\to q\gamma/[2\pi\epsilon_0(\epsilon_e+\kappa)z]$. If also $\kappa\gg\epsilon_e$, then $\gamma/\kappa=1/\epsilon_{11}$ gives $\phi\to q/(2\pi\epsilon_0\epsilon_{11}z)$. The deep axial potential is then governed by the in-plane permittivity, while the surface potential is governed by $\kappa$.

## Numbers for rutile

Rough room-temperature values are $\epsilon_{11}=90$ and $\epsilon_{33}=170$. Air has $\epsilon_e=1$. Then

$$\gamma=\sqrt{170/90}=1.3744,\qquad \kappa=\sqrt{90\times170}=123.69 .$$

With $e/(4\pi\epsilon_0)=1.43996$ V nm, $q=10e$ and $d=10$ nm,

$$\phi_{\rm in}(0,0)=\frac{2\times1.43996\times10}{(1+123.69)\times10}\ \text{V}=23.10\ \text{mV}.$$

At 20 nm depth the scaled depth is $20/1.3744=14.55$ nm, so $\phi=23.10\times10/24.55=9.41$ mV. Keeping $\kappa$ but leaving depth unscaled would give 7.70 mV. The ratio of the two expressions on the axis, $(d+z)/(d+z/\gamma)$, starts at 1 and tends to $\gamma$, so the error relative to (6) grows with depth, although the difference in millivolts eventually shrinks as both potentials decay.

The field just inside is $23.10\ \text{mV}/13.74\ \text{nm}$, or 0.0168 MV/cm. Just outside it is $\epsilon_{33}/\epsilon_e=170$ times larger, 2.86 MV/cm. The equivalent charge in an unbounded crystal is 19.84 $e$.

Equation (1) was also solved on a cylindrical mesh without rescaling depth. For $\rho<3d$ and $0<z<3d$, the largest deviation from (6), relative to (6), was 0.39 % on a coarse mesh and 0.08 % on one twice as fine. The unscaled formula missed the fine-mesh solution by up to 25.6 % of its own value. Two crystals with $(\epsilon_{11},\epsilon_{33})=(2,8)$ and $(4,4)$, both with $\kappa=4$, gave outer potentials that agreed within 0.03 % for $\rho<3d$ and $-3d<z<0$.

## Replacing the point charge by a metal tip

Equation (6) is linear in $q$, so a charge distribution is handled by summation. Consider a metal sphere of radius $a=5$ nm centred at height $d$. Place $q_0$ at its centre. By (7), a charge $q_i$ displaced by $s_i$ from the centre towards the surface has an image $-bq_i$, with $b=(\kappa-\epsilon_e)/(\kappa+\epsilon_e)$, at distance $2d-s_i$ from the centre. The standard image in a sphere cancels the potential of that charge on the metal:

$$q_{i+1}=\frac{b\,a}{2d-s_i}\,q_i,\qquad s_{i+1}=\frac{a^2}{2d-s_i},\qquad s_0=0 .$$

The sphere is then at the potential $q_0/(4\pi\epsilon_0\epsilon_e a)$, and the potential inside the crystal is the sum of (6) over $q_i$ with $d$ replaced by $d-s_i$. With the total held at 10 $e$, the tip voltage is 2.16 V and the surface potential is 3.65 % above the point-charge value, because charge has moved towards the crystal. If voltage is the input, this series also fixes the charge.

## Mobile electrons

Suppose the crystal contains fixed donors and electrons of mean density $n$. With $u=e\phi/k_BT$ and Boltzmann statistics in mean field, the charge density is $-en(e^u-1)$. For small $u$, (1) becomes

$$\epsilon_{11}\nabla_\perp^2\phi+\epsilon_{33}\partial_z^2\phi=\frac{\epsilon_{33}}{\lambda^2}\phi,\qquad
\lambda^2=\frac{\epsilon_0\epsilon_{33}k_BT}{ne^2}.$$

A mode now decays with $s^2=k^2/\gamma^2+1/\lambda^2$. The matching condition $\epsilon_ek(1-R)=\epsilon_{33}sT$, with $1+R=T$, gives $T=2\epsilon_ek/(\epsilon_ek+\epsilon_{33}s)$. Therefore

$$\phi(0,0)=\frac{q}{2\pi\epsilon_0}\int_0^\infty\frac{k\,e^{-kd}}{\epsilon_ek+\epsilon_{33}s}\,dk .$$

The transmission now depends on $k$, so (6) no longer holds. For an assumed $n=10^{15}$ cm$^{-3}$ at 300 K, $\lambda=493$ nm and the surface potential falls by 2.61 %.

Here $u$ is not small: its largest unscreened value is $u_0=23.10/25.85$. For $0\le u\le u_0$, however, $u\le e^u-1\le u\,e^{u_0}$, with $e^{u_0}=2.44$. Stronger screening cannot raise the potential. To see this, let $\phi_1,\phi_2\ge0$ have screening coefficients $c_1\le c_2$ on the right of the field equation, and let $v=\phi_1-\phi_2$. The left-hand operator acting on $v$ gives $c_2v-(c_2-c_1)\phi_1$. At a negative minimum of $v$ inside the crystal this is negative, whereas the operator must give a non-negative value there. Outside, $v$ is harmonic and has no interior minimum. A minimum on the surface would need $v$ to rise with non-zero slope on both sides, which continuity of $D_z$ forbids. Hence $v\ge0$.

Linear screening with density $n$ and with density $2.44n$ therefore brackets the mean-field result: for a positive charge, the loss at the surface point below it lies between 2.61 % and 3.98 %. A direct solution of the nonlinear equation gives about 2.7 %, near the lower edge. A negative charge depletes the electrons, and its loss falls slightly below 2.61 %. The loss grows with depth: on the axis, linear screening with density $n$ removes about 10 % at 40 nm and 35 % at 200 nm. A cube of side 10 nm holds on average only $10^{-3}$ electrons at this density, so the mean field describes an average, not an instantaneous potential.

## Where the formula stops applying

**Tilted axis.** If the optic axis lies in the surface along $x$, a plane wave decays with $\epsilon_{11}s^2=\epsilon_{33}k_x^2+\epsilon_{11}k_y^2$. The decay depends on direction, and one depth factor no longer suffices.

**Thin film.** With a grounded electrode at depth $t$, the inner mode is proportional to $\sinh[k(t-z)/\gamma]$. Its slope at the surface replaces $\kappa$ in (5) by $\kappa\coth(kt/\gamma)$. The factor differs from 1 for $k\lesssim\gamma/t$, so (6) needs $t\gg\gamma d$ and depths well short of $t$. The approach is slow: for $\kappa\gg\epsilon_e$ the surface potential falls short of (6) by a fraction of about $\ln 2\;\gamma d/t$. With the rutile numbers the loss is 6.5 % at $t=10\gamma d$ (16 % at 20 nm depth) and 0.7 % at $t=100\gamma d$.

**Large polarization.** Let the axial response be $E=P/(\epsilon_0\chi)+\beta P^3$, with $\chi=\epsilon_{33}-1$. The ratio of the cubic to the linear term is $\beta P^2\epsilon_0\chi$. For an assumed $\beta=10^{10}$ V m$^5$/C$^3$ and the largest polarization produced by the point charge, 0.251 µC/cm$^2$, it is about 0.01 %. Near a ferroelectric transition or during switching, linearity has to be checked anew.

**High field in the gap.** At the tip apex the air field is 7.57 MV/cm, far above the 0.03 MV/cm at which air breaks down over macroscopic gaps. No avalanche can develop here, because the drop of about 2 V across the gap is well below the ionization energies of oxygen and nitrogen. For an assumed 4 eV barrier across the 5 nm gap, lowered linearly by the voltage drop, the tunnelling exponent is $-(2/\hbar)\int\sqrt{2m[\Phi-U(x)]}\,dx$, where $\Phi$ is the barrier height, $U$ its lowering and $m$ the free-electron mass. It corresponds to a probability of order $10^{-38}$, so direct tunnelling is negligible in this planar estimate. The exponent is sensitive to the barrier shape. The true gap potential shifts the probability by about one order of magnitude either way according to polarity, and image-force lowering raises it by several orders, which still leaves it negligible.

## Beside a real probe experiment

The permittivities are rough values for rutile, and the nanometre dimensions and the tip voltage of about 2 V are in the range of scanning-probe work. Rutile is not ferroelectric; it serves here as a uniaxial crystal with a large linear response. In tetragonal barium titanate at room temperature the permittivity along the polar axis is the smaller one. For a single domain with that axis normal to the surface, $\gamma<1$ and the potential falls faster with depth than in an isotropic crystal of equal $\kappa$. Barium titanate is strongly piezoelectric, however. Its clamped and free values of $\kappa$ differ by roughly a factor of two, and the coupled electromechanical problem has more than one decay rate, so (6) is only a qualitative guide there.

For the rutile numbers, the metal tip shifts the surface potential by 3.65 %, and the assumed electrons lower it by between 2.6 and 4 %. Lowering both permittivities by 5 %, a change in $\kappa$ of the size expected from warming by several tens of kelvin, raises it by 5.22 %. Equal fractional changes leave $\gamma$ unchanged; in real rutile $\epsilon_{33}$ falls somewhat faster on warming, so $\gamma$ decreases slightly. Three significant figures are therefore arithmetic, not predictive accuracy.

The assumption most exposed in air is that of a clean surface. Adsorbed charges also obey (6), each with its own height. At depths where $z/\gamma$ greatly exceeds all heights and lateral offsets, those differences cease to matter, and ten opposite elementary charges on the surface would nearly cancel the tip's potential. Nearer the surface, such charges directly below the tip would outweigh it. This correction can therefore be as large as the result or larger, so surface charge must be measured or modelled before (6) is used for absolute potentials. The values at further depths are in the numerical output.

## Values computed for the example and the checks

```
TESTS
mesh vs formula, TiO2, coarse mesh: 0.39 %
mesh vs formula, TiO2, fine mesh: 0.08 %
mesh vs formula, eps11=2 eps33=8: 0.07 %
mesh vs unscaled depth, TiO2: 25.6 %
mesh vs depth times gamma, TiO2: 60.7 %
outer potential, (2,8) vs (4,4): 0.03 %
screened mode formula vs mesh: 0.09 %
EXAMPLE
eps_e, eps11, eps33: 1, 90, 170
charge: 10 e; height d: 10 nm
temperature: 300 K
gamma: 1.3744; kappa: 123.69
e/(4 pi eps0): 1.43996 V nm
depth 0 nm: scaled depth 0.00 nm, phi 23.10 mV, unscaled 23.10 mV
depth 5 nm: scaled depth 3.64 nm, phi 16.94 mV, unscaled 15.40 mV
depth 10 nm: scaled depth 7.28 nm, phi 13.37 mV, unscaled 11.55 mV
depth 20 nm: scaled depth 14.55 nm, phi 9.41 mV, unscaled 7.70 mV
depth 40 nm: scaled depth 29.10 nm, phi 5.91 mV, unscaled 4.62 mV
phi at rho 10 nm, depth 10 nm: 11.57 mV
axial half-potential depth: 13.74 nm
surface half-potential radius: 17.32 nm
equivalent charge in unbounded crystal: 19.84 e
field just inside, on axis: 0.0168 MV/cm
normal field just outside, on axis: 2.857 MV/cm
NEGLECTED EFFECTS
tip radius: 5 nm; tip voltage: 2.16 V
surface potential change, metal tip: 3.65 %
air field at tip apex: 7.57 MV/cm
assumed electron density: 1e+15 cm^-3
thermal voltage: 25.85 mV
Debye length along axis: 493 nm
largest density enhancement exp(u0): 2.44
surface potential loss, linear screening: 2.61 %
surface potential loss, upper bound: 3.98 %
assumed cubic coefficient: 1e+10 V m^5/C^3
largest polarization: 0.251 uC/cm2
cubic/linear field term: 0.0095 %
surface potential change, eps 5 % lower: 5.22 %
gap: 5 nm; assumed barrier: 4 eV
log10 of tunnelling probability: -38
```
